# Locating the Aubry transition of the golden-mean Frenkel–Kontorova chain

## What the option computes

For the classical Frenkel–Kontorova chain at zero temperature with mean spacing $\sigma=(\sqrt5-1)/2$ substrate periods, the option returns the pinning threshold

$$K_c = 0.9716354 ,$$

with exponents $\nu=0.9875$ for the inverse pinning length, $\gamma\propto(K-K_c)^{\nu}$, and $z=1.040$ for the phonon gap at threshold, $\omega_G\propto q^{-z}$. The chain models an elastic structure whose mean spacing is incommensurate with a periodic substrate that can pin it. The threshold belongs to the sequence of Fibonacci approximants $p/q\to\sigma$. No single approximant shows it, because each one computed has a positive gap on both sides of $K_c$. The relations between Greene's residue $R$ and the gap derived below are exact. The scaling form behind the estimators is an assumption that the numbers support, and so is Greene's identification of $K_c$ with the break-up of the golden invariant circle of the standard map.

## Model and map

With lengths in the substrate period $a$, energies in $Ca^2$ ($C$ the spring constant) and frequencies in $\sqrt{C/m}$,

$$E=\sum_{n=0}^{q-1}\Big[\tfrac12(x_{n+1}-x_n)^2+\frac{K}{4\pi^2}(1-\cos2\pi x_n)\Big],\qquad x_{n+q}=x_n+p .$$

A substrate $V_0(1-\cos)$ gives $K=4\pi^2V_0/(Ca^2)$. A natural spring length adds only a term linear in $x_q-x_0=p$, a constant, so it is omitted. The approximants are $p/q=5/8,\,8/13,\dots,610/987$, and $q_{j+1}/q_j\to\phi=(1+\sqrt5)/2$.

The coordinate $x_n$ enters two springs, so $\partial E/\partial x_n=0$ reads

$$x_{n+1}-2x_n+x_{n-1}=\frac{K}{2\pi}\sin2\pi x_n .$$

With $p_n=x_n-x_{n-1}$ the left side is $p_{n+1}-p_n$, which gives the standard map $p'=p+(K/2\pi)\sin2\pi x$, $x'=x+p'$. A stationary chain is a periodic orbit.

The Hessian $H$ has diagonal $d_n=2+K\cos2\pi x_n$ and cyclic off-diagonal elements $-1$. Its eigenvalues $\lambda_0<\lambda_1\le\dots$ are squared phonon frequencies, and for the minimum $g=\lambda_0=\omega_G^2$. The linearized equilibrium condition $\xi_{n+1}=d_n\xi_n-\xi_{n-1}$ is propagated over one period by

$$M=\prod_n\begin{pmatrix}d_n&-1\\1&0\end{pmatrix},\qquad \det M=1,\qquad R=\frac{2-\operatorname{Tr}M}{4}.$$

The pair $(\xi_n,\xi_{n-1})$ is related to $(\delta x_n,\delta p_n)$ by a fixed linear map, so the trace equals that of the map's Jacobian over $q$ steps.

## Residue and phonon spectrum

Let $H_s$ have elements $-e^{s}$ at $(n,n+1)$ and $-e^{-s}$ at $(n+1,n)$, cyclically, with $q\ge3$. In the expansion of the determinant over permutations, fixed points give $d_n$ and exchanges of neighbours give $e^{s}e^{-s}=1$, both independent of $s$. The only other nonzero terms are the two cycles round the ring, each with sign $(-1)^{q-1}$ and weight $(-e^{\pm s})^q$, hence $-e^{\pm qs}$. Therefore $\det H_s=A-2\cosh qs$ with $A$ independent of $s$.

To find $A$, multiply row $n$ of $H_sy=0$ by $e^{ns}$ and set $\xi_n=e^{ns}y_n$. This gives $d_n\xi_n-\xi_{n+1}-\xi_{n-1}=0$ with $\xi_{n+q}=e^{qs}\xi_n$. So $H_s$ is singular exactly when $e^{qs}$ is an eigenvalue of $M$, and then $\operatorname{Tr}M=e^{qs}+e^{-qs}$ because $\det M=1$. Choosing such an $s$, complex if necessary, fixes $A$:

$$\det H_s=\operatorname{Tr}M-2\cosh qs,\qquad \prod_{k=0}^{q-1}\lambda_k=-4R \quad(s=0).$$

A nondegenerate minimum has $R_-<0$ and is a hyperbolic orbit. The minimax state, a saddle with one negative eigenvalue, has $R_+>0$ and is elliptic while $R_+<1$.

## A bound linking gap and residue

For the minimum write $\operatorname{Tr}M=2\cosh q\gamma$ with $\gamma\ge0$. A local disturbance decays as $e^{-\gamma|n|}$ on average, so $1/\gamma$ is the pinning length in sites. $H_\gamma$ is real and singular, with a real null vector $y$. A quadratic form sees only the symmetric part of the matrix, which is $H-(\cosh\gamma-1)(T+T^{\mathsf T})$, with $T$ the cyclic shift. Since $y^{\mathsf T}Hy\ge g|y|^2$ and $y^{\mathsf T}(T+T^{\mathsf T})y\le2|y|^2$,

$$0=y^{\mathsf T}H_\gamma y\ge\big[g-2(\cosh\gamma-1)\big]|y|^2 .$$

Now $2(\cosh\gamma-1)=4\sinh^2(\gamma/2)$ and $|R_-|=(2\cosh q\gamma-2)/4=\sinh^2(q\gamma/2)$. Also $\sinh qb\ge q\sinh b$ for $b\ge0$, because $q^k\ge q$ in each term of the power series. Hence

$$g\le4\sinh^2(\gamma/2)\le\frac{4|R_-|}{q^2}.$$

Bounded residues along the sequence close the gap at least as fast as $q^{-2}$, which implies $z\ge1$. A gap that stays finite keeps $\gamma$ finite and forces $|R_-|$ to grow exponentially with $q$. The converse, that exponential growth implies a finite gap, is not derived here and is only observed. The first inequality is an equality for uniform $d=2+K$, where $g=K$ and $\cosh\gamma=1+K/2$. This is the leading behaviour at large $K$, when all atoms sit near substrate minima.

On the sliding side the gap itself can be estimated from the residue together with the lowest mode. The lowest mode $v$ can be taken nonnegative, because replacing $v_n$ by $|v_n|$ does not raise the form when the off-diagonal elements are negative. A zero $v_n=0$ would force $v_{n+1}+v_{n-1}=0$ and so $v\equiv0$. Thus $v>0$, and it is nondegenerate, since two orthogonal vectors cannot both be positive. With $V=\operatorname{diag}(v_n)$, the matrix $L=V(H-g)V$ has off-diagonal elements $-c_n$, $c_n=v_nv_{n+1}$, and zero row sums, so $y^{\mathsf T}Ly=\sum c_n(y_{n+1}-y_n)^2$. Deleting row and column $i$ sets $y_i=0$. Taking $q-1$ of the bond differences as variables has unit Jacobian, and the remaining difference, on bond $l$, is minus their sum. The form becomes $\operatorname{diag}(c_n)+c_l\mathbf 1\mathbf 1^{\mathsf T}$, whose determinant is

$$\prod_{n\ne l}c_n\Big(1+c_l\sum_{n\ne l}\frac1{c_n}\Big)=\prod_nc_n\sum_n\frac1{c_n}.$$

On a ring $\prod c_n=\prod v_n^2$, and the minor of $H-g$ is that of $L$ divided by $\prod_{j\ne i}v_j^2$, which leaves $v_i^2\sum_n1/c_n$. The sum of the principal minors of order $q-1$ is a coefficient of the characteristic polynomial and equals the product of the nonzero eigenvalues:

$$\prod_{k\ge1}(\lambda_k-g)=S\equiv\sum_nv_n^2\sum_n\frac1{v_nv_{n+1}} .$$

Dividing $g\prod_{k\ge1}\lambda_k=4|R_-|$ by this gives $g=(4|R_-|/S)\prod_{k\ge1}(1-g/\lambda_k)$. So $4|R_-|/S$ overestimates $g$ by the fraction $g\sum_{k\ge1}1/\lambda_k$ to first order. As $K\to0$, $v$ becomes uniform and $S\to q^2$.

## Finding the two orbits

Below $K_c$ the gap is tiny, and a Newton step with the full $H$ is ill-conditioned along the sliding mode $v$. Reflection symmetry removes that mode. Write $x_n=x^{(0)}_n+u_n$ with $x^{(0)}_n$ uniformly spaced and $u$ periodic. The substrate is even about integers and half-integers. The uniform chain occupies a grid of spacing $1/q$ modulo 1, and the grid is symmetric in two positions, half a spacing apart.

- One position has $x_0=\tfrac12$, an atom on a potential top, with $u_{-n}=-u_n$. It is taken as the minimax state.
- For odd $q$, $\tfrac12$ is an odd multiple of $1/2q$, so the other grid consists of multiples of $1/q$ and has $x_0=0$, again with $u_{-n}=-u_n$.
- For even $q$, $\tfrac12$ is a multiple of $1/q$ and $p$ is odd, so the other grid is $x^{(0)}_n=(2n+1)p/2q$, with $u_{-1-n}=-u_n$.

This assignment is tested rather than proved. The program asserts the indices 1 and 0 for $q=13,34$ at $K=0.9$, and that the symmetric minimum matches the best of many random-start minimizations for $q=8,13$ at $K=1.5$.

Odd displacements are orthogonal to $v$, which is even because it is positive and nondegenerate. In the site-centred cases $u_0=u_q=0$, the force on atom 0 vanishes by symmetry, and the Newton matrix is $H$ without row and column 0. In the bond-centred case $\delta_{-1}=-\delta_0$ turns row 0 into $(d_0+1)\delta_0-\delta_1$, and $\delta_q=-\delta_{q-1}$ does the same at the other end. Both matrices are tridiagonal and cost $O(q)$ to solve. Differentiating the force balance with respect to $K$ gives the predictor $H\,du/dK=-\sin(2\pi x)/2\pi$, solved with the same matrix.

The gap comes from the even sector. For the bond-centred chain the end diagonals become $d-1$. For odd $q$ the half chain $n=0,\dots,(q-1)/2$ has last diagonal $d-1$ and first row $d_0v_0-2v_1$. Rescaling $v_0$ by $1/\sqrt2$ makes the first coupling $-\sqrt2$ in both directions. The positive vector $v$ solves the reduced problem, and by the positivity argument it is the lowest mode there.

## Estimators and exponents

Assume, with $\epsilon=K-K_c$ and level index $j$,

$$R_j=F(\epsilon\delta^j),\qquad g_j=\phi^{-2zj}G(\epsilon\delta^j),$$

with smooth $F$ and $G$, up to corrections that die out with $j$. At $\epsilon=0$ the residue is independent of $j$ and $\ln g_j$ is linear in $j$. This gives three estimators: $R_{+,j}=R_{+,j+1}$, $R_{-,j}=R_{-,j+1}$, and $g_j^2=g_{j-1}g_{j+1}$, in which the unknown $z$ cancels.

For the error, take $\ln|R_j|=A+s\epsilon\delta^j+b\mu^j$ with $|\mu|<1$. Equating levels $j$ and $j+1$ gives $s\epsilon\delta^j(\delta-1)+b\mu^j(\mu-1)=0$, so $\epsilon_j\propto r^j$ with $r=\mu/\delta$. With $\Delta_j=K_j-K_{j-1}=\epsilon_j(1-1/r)$ and $r=\Delta_j/\Delta_{j-1}$,

$$K_c=K_j-\frac{r}{r-1}\Delta_j=K_j-\frac{\Delta_j^2}{\Delta_j-\Delta_{j-1}},$$

which is Aitken extrapolation.

The slope $d\ln|R_j|/dK$ at $K_c$ is $s\delta^j$, so slopes two levels apart have ratio $\delta^2$. Above $K_c$ and for $q\gamma\gg1$, $\ln|R_-|\simeq q\gamma-\ln4$. Since $R$ is unchanged under $\epsilon\to\epsilon/\delta$, $q\to\phi q$, it follows that $\gamma(\epsilon/\delta)=\gamma(\epsilon)/\phi$. The solution is $\epsilon^\nu$ with $\delta^\nu=\phi$, times a function periodic in $\ln\epsilon$ with period $\ln\delta$. In the same way $g_{j+1}(\epsilon/\delta)=\phi^{-2z}g_j(\epsilon)$, so a gap saturated in $j$ obeys $\omega_G\propto\epsilon^{z\nu}$, because $\phi^{-z}=\delta^{-z\nu}$.

## Worked example

For $8/13$ at $K=0.9$ the minimum starts $x=0.000,\,0.657,\,1.195$. At site 1, $1.195-2(0.657)+0=-0.119$ and $(0.9/2\pi)\sin(2\pi\cdot0.657)=-0.119$. The traces give $R_-=(2-2.360331)/4=-0.090083$ and $R_+=(2-1.642561)/4=0.089360$, and the eigenvalue products are $0.360331$ and $-0.357439$, equal to $-4R$. The two energies differ by $2.73843666-2.73842910=7.6\times10^{-6}\,Ca^2$. The estimate $0.360331/191.9839=1.877\times10^{-3}$ exceeds $g=1.825\times10^{-3}\,C/m$ by 2.8% of $g$. For $55/89$ the values are $9.55666\times10^{-8}$ and $9.55595\times10^{-8}$, a difference of $7\times10^{-5}$ relative to $g$.

The last crossings, labelled by $q_j$, are:

| $q_j$ | $R_+$ | $R_-$ | gap |
|---|---|---|---|
| 233 | 0.971627509 | 0.971627570 | 0.9715929 |
| 377 | 0.971638373 | 0.971638350 | 0.9716512 |
| 610 | 0.971634292 | 0.971634301 | 0.9716294 |

For $R_+$, $\Delta=1.0864\times10^{-5}$ and then $-4.081\times10^{-6}$, so $r=-0.376$ and

$$K_c=0.971634292+\frac{(4.081\times10^{-6})^2}{1.4945\times10^{-5}}=0.9716354 .$$

The $R_-$ sequence extrapolates to the same printed value, $0.97163541$. The unextrapolated gap estimate lies $6\times10^{-6}$ below it.

The minimum state behaves as follows, with $w$ twice the distance of the nearest atom from a potential top:

| $K$ | $q$ | $R_-$ | $g$ ($C/m$) | $w$ ($a$) |
|---|---|---|---|---|
| 0.9 | 55 | $-3.29\times10^{-3}$ | $3.70\times10^{-6}$ | 0.0364 |
| 0.9 | 144 | $-2.87\times10^{-6}$ | $4.72\times10^{-10}$ | 0.0141 |
| $K_c$ | 377 | $-0.25555$ | $4.32\times10^{-6}$ | 0.0130 |
| $K_c$ | 987 | $-0.25547$ | $5.84\times10^{-7}$ | 0.0065 |
| 1.05 | 144 | $-7.85\times10^{4}$ | $5.745\times10^{-3}$ | 0.1023 |
| 1.05 | 377 | $-6.16\times10^{13}$ | $5.747\times10^{-3}$ | 0.1023 |

At $K=0.9$ the gap falls faster than $q^{-4}$ between these sizes, which is tested; decay faster than every power is not established by three sizes. There $wq\approx2.0$, so atoms approach the top as $q$ grows. At $K=1.05$ a forbidden interval of fixed width remains, which is Aubry's breaking of analyticity, and $g$ is 0.74 of its bound $7.7313\times10^{-3}$. At $K_c$, $w$ halves every two levels, an observed and untested power $q^{-0.72}$, and $R_+=0.25013$ at $q=987$.

The exponents are $\delta=\sqrt{1097.471/414.106}=1.6279$, reproduced by the $R_-$ slopes, $\nu=0.48121/\ln1.6279=0.9875$, and

$$z=\frac{\ln(4.3220\times10^{-6}/5.8381\times10^{-7})}{4\ln\phi}=\frac{2.0019}{1.9248}=1.040,\qquad z\nu=1.027 .$$

Direct values at $q=987$ use $\epsilon=0.0100$ and $0.0265$, whose ratio $\delta^2$ would cancel any periodic factor. They give $\ln(0.030923/0.011911)/\ln2.650=0.979$ for $\gamma$ and $\ln(0.025532/0.009460)/\ln2.650=1.019$ for $\omega_G$. Both lie just under 0.01 below the predicted exponents, inside the asserted tolerances of 0.06 and 0.1. That the shortfall is a correction to scaling at finite $\epsilon$ is a conjecture.

For round parameters $C=10$ N/m, $a=3$ Å, $m=100$ u, one has $Ca^2=5617$ meV and $\hbar\sqrt{C/m}=5.108$ meV. The critical amplitude is $V_0=K_c/4\pi^2=0.024612\,Ca^2=138$ meV, and the gap at $K=1.05$ is $0.07581\times5.108=0.39$ meV. This is the harmonic gap of the classical one-dimensional chain at zero temperature and would not be observed as such. At $K=1.05$ the symmetric state with an atom on a top lies only $9.0\times10^{-6}\,Ca^2\approx0.05$ meV (0.6 K) above the minimum, less than $\hbar\omega_G/2$. The harmonic rms displacement is about $0.027\,a$ from zero-point motion and $0.09\,a$ at 77 K, against $w/2=0.051\,a$. Near $K_c$ quantum and thermal motion therefore exceed the pinning energy for these parameters. The numerical check accompanying this text asserts the determinant identity, the bound, the formula for $S$ and the agreement of the three estimators.

## Guidance on settings

**Estimator.** Use the residue crossings for $K_c$ and the gap crossing as a cross-check. With the form $A+s\epsilon\delta^j+b\mu^j$ used above, the residue crossing has error $-(b/s)\,r^j(\mu-1)/(\delta-1)$. The second difference of $\ln g_j$ gives $-(b/s)\,r^j(\mu+1/\mu-2)/(\delta+1/\delta-2)$, with the $b$ and $s$ of the gap. For $\mu=r\delta\approx-0.61$ the two factors are $-1.61/0.63\approx-2.6$ and $-4.25/0.24\approx-18$. The gap crossing would therefore be about seven times worse if $b/s$ were the same for both quantities, which is not tested. At $q_j=610$ the deviation of the raw gap estimate from the extrapolated $K_c$ is about five times that of the residue estimate.

**Largest approximant.** Each level reduces the crossing error by $|r|\approx0.38$ with alternating sign, so successive crossings bracket $K_c$, and the error of the last is $r\Delta/(r-1)\approx0.27\,\Delta$. For the residue crossings the rounded value 0.9716 is stable from $q_j=233$ on, whereas $q_j=144$ gives 0.971656. Aitken extrapolation presumes a single geometric correction, so confirm that $r$ has settled.

**Deciding the phase at a given $K$.** The slope $d\ln|R|/dK$ at $K_c$ is about $1.1\,q$ at the largest sizes. A chain therefore looks critical for $|\epsilon|\lesssim1/q$, and $q$ must be several times $1/|\epsilon|$. The case $\epsilon=0.01$, $q=987$ has $q\gamma\approx12$. Taking exponents at distances in ratio $\delta^k$ removes any periodic factor, but this is only a precaution: for $q=4181$ and $0.004\le\epsilon\le0.0106$, $\gamma/\epsilon^{\nu}$ drifts smoothly by 0.3% with no visible modulation.

**Minimax branch.** Its Newton matrix is singular when the solution with $\xi_0=0$, $\xi_1=1$ has $\xi_q=0$. The monodromy taking $(\xi_1,\xi_0)$ to $(\xi_{q+1},\xi_q)$ is then triangular with real eigenvalues, which is impossible for $0<R_+<1$. The matrix is positive definite at $K=0$ and so remains so in that range. Beyond $R_+=1$ this guarantee lapses, although for $q=13,34,89$ the matrix is found to stay positive definite up to $K\approx2.5$.

**Continuation step.** A step is accepted only if Cholesky factorization succeeds, Newton converges and the cyclic order of $x_n$ modulo 1 is that of the uniform chain. The order test is a safeguard against convergence to a state with a different cyclic order. The predictor error is $O(h^2)$ in the step $h$, and for starting values up to $K=0.9$ the largest step that passes these tests shrinks as $q$ grows and as $K$ rises, so $h$ is set adaptively. The step is halved on rejection, grown by 1.4 on success and capped at 0.02. Newton stops at $\max|\delta u|<10^{-9}$; since convergence is quadratic, the correction just applied leaves a much smaller error.

**Arithmetic range.** Below $K_c$, $R$ is the difference of $\operatorname{Tr}M$ and 2 and loses all digits as it nears rounding level, so $q$ must be kept small enough that $|R|$ stays many orders above machine precision. Above $K_c$ the trace grows as $e^{q\gamma}$ and overflows double precision near $q\gamma\approx700$ unless the product is rescaled.

**Range of validity.** The value of $K_c$ holds for harmonic nearest-neighbour springs, a single-cosine substrate and the golden spacing. The determinant identity and the bound need only the cyclic tridiagonal form of $H$ with all off-diagonal elements equal to $-1$, as identical harmonic springs give, so they survive a change of substrate, while the symmetric construction needs an even potential. Longer-range springs destroy the tridiagonal form and the two-dimensional map, and the scalar residue as defined here no longer applies.

## Table of computed values

```
8/13 K=0.9 min: E=2.73842910 Ca^2, TrM=2.360331, R=-0.090083
   lambda0=1.824919e-03, lambda1=0.164194 C/m, S=191.9839, prod=0.360331
8/13 K=0.9 mm: E=2.73843666 Ca^2, TrM=1.642561, R=0.089360
   lambda0=-1.817282e-03, lambda1=0.162878 C/m, S=202.2393, prod=-0.357439
8/13 K=0.9 min x (a): 0.000 0.657 1.195 1.867 2.434 3.058 3.734 4.266 4.942 5.566 6.133 6.805 7.343
55/89 K=0.9: g=9.55595e-08, 4|R|/S=9.55666e-08 C/m, S/q^2=1.1734
q=8 K=1.5: E Newton=1.829643015, E best random start=1.829643015 Ca^2
q=13 K=1.5: E Newton=2.896955691, E best random start=2.896955691 Ca^2
crossings: q_j  K(R+)  K(R-)  K(gap)
    13  0.968971648  0.968995079  -
    21  0.972657255  0.972646257  -
    34  0.971245071  0.971248303  -
    55  0.971783174  0.971781892  0.9724396
    89  0.971579624  0.971580068  0.9713300
   144  0.971656408  0.971656240  0.9717476
   233  0.971627509  0.971627570  0.9715929
   377  0.971638373  0.971638350  0.9716512
   610  0.971634292  0.971634301  0.9716294
Aitken Kc: R+ 0.97163541, R- 0.97163541; last gap estimate 0.971629
minimum state: K  q  R-  gamma(1/site)  g(C/m)  4sinh^2(gamma/2)  w(a)
  0.90000   21 -4.88431e-02 2.0880e-02 3.7589e-04 4.3601e-04 0.08833
  0.90000   55 -3.28874e-03 2.0842e-03 3.7022e-06 4.3440e-06 0.03639
  0.90000  144 -2.87438e-06 2.3547e-05 4.7247e-10 5.5447e-10 0.01414
  0.97164   55 -2.56302e-01 1.7702e-02 2.3732e-04 3.1337e-04 0.05214
  0.97164  144 -2.55756e-01 6.7545e-03 3.2009e-05 4.5624e-05 0.02603
  0.97164  377 -2.55550e-01 2.5790e-03 4.3220e-06 6.6513e-06 0.01300
  0.97164  987 -2.55472e-01 9.8495e-04 5.8381e-07 9.7013e-07 0.00649
  1.05000   55 -3.09634e+01 8.7910e-02 5.7329e-03 7.7332e-03 0.10382
  1.05000  144 -7.85321e+04 8.7900e-02 5.7446e-03 7.7313e-03 0.10233
  1.05000  377 -6.16078e+13 8.7899e-02 5.7466e-03 7.7313e-03 0.10233
mm at Kc: R(233)=0.24989, R(987)=0.25013
   dln|R|/dK: q=377 414.106, q=987 1097.471; delta=1.6279
min at Kc: R(233)=-0.25522, R(987)=-0.25547
   dln|R|/dK: q=377 422.065, q=987 1118.562; delta=1.6279
nu=0.9875, z(377,987)=1.0400, z(144,377)=1.0402, z*nu=1.0270
q=987 K-Kc=0.01000: gamma=0.011911 1/site, omega_G=0.009460 sqrt(C/m)
q=987 K-Kc=0.02650: gamma=0.030923 1/site, omega_G=0.025532 sqrt(C/m)
direct exponents: gamma 0.9789, omega_G 1.0186
model C=10 N/m, a=3 A, m=100 u
Ca^2=5617.4 meV, hbar sqrt(C/m)=5.1079 meV
critical V0=0.024612 Ca^2 = 138.25 meV
gap at K=1.05, q=377: 0.07581 sqrt(C/m) = 0.3872 meV
```
